# Image energy of an ion above a freestanding polarisable sheet: verification in Python

```python
"""Image energy of an ion above a freestanding Keldysh-polarisable sheet.
Result under test, for charge e at height h and Keldysh length r0:
  W = -e^2/(16 pi eps0 h) * [1 - x exp(x) E1(x)],  x = 2h/r0,
  W -> -e^2 r0/(32 pi eps0 h^2) for h >> r0 (no mobile carriers).
The sheet susceptibility is chi = 2 r0 (a length): P = eps0 chi E_parallel.
Independent road: minimise the real-space energy of concentric charged rings.
Lengths in nm, energies in eV inside the program; ke = e^2/(4 pi eps0).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import exp1, ellipk, ellipkm1, j0, j1

ke = const.e / (4 * np.pi * const.epsilon_0) * 1e9
temperature = 300.0
kT = const.k * temperature / const.e
r0 = 4.0
thickness = 0.6
eps_perp = 6.0
gap = 2.0
contact = 0.65
far = 40.0
ring_radius = 0.3
polarisability_volume = 0.01
mass_ratio = 0.5
valleys = 2


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


def sheet_energy(h, length=r0):
    x = 2 * h / length
    return -ke / (4 * h) * (1 - x * np.exp(x) * exp1(x))


def far_energy(h, length=r0):
    return -ke * length / (8 * h**2)


def reflected_energy(reflection, distance):
    """Image energy for a planar reflection coefficient, logarithmic q grid."""
    def integrand(u):
        t = np.exp(u)
        return reflection(t / (2 * distance)) * np.exp(-t) * t
    value = quad(integrand, -30, 4.2, limit=300, epsabs=1e-13, epsrel=1e-9)[0]
    return -ke * value / (4 * distance)


def ring_solver(h, length=r0, outer=None, screening=0.0, ion_radius=0.0,
                step=0.02):
    """Minimise polarisation cost + Coulomb energy on a disc of given radius.
    Unknowns: outward dipole flux through ring edges, and, if screening > 0,
    mobile charge with local linear response -2 eps0 screening phi."""
    outer = outer or max(300 * h, 50 * length)
    start, stop = np.log(1e-3 * h), np.log(outer)
    n = int(round((stop - start) / step))
    u = np.linspace(start, stop, n + 1)
    du = u[1] - u[0]
    edge = np.exp(u[1:-1])
    r = np.exp((u[1:] + u[:-1]) / 2)
    total = r[:, None] + r[None, :]
    complement = ((r[:, None] - r[None, :]) / total)**2
    np.fill_diagonal(complement, 0.5)
    coulomb = 2 / np.pi * ellipkm1(complement) / total
    # Diagonal: quadrature weight for the logarithmic singularity.
    np.fill_diagonal(coulomb, np.log(16 * np.pi / du) / (np.pi * r))
    span = (r + ion_radius)**2 + h**2
    ion = 2 / np.pi * ellipk(4 * r * ion_radius / span) / np.sqrt(span)
    basis = np.eye(n, n - 1, k=-1) - np.eye(n, n - 1)
    cost = np.full(n - 1, du / length)
    if screening > 0:
        area = 2 * np.pi * r**2 * du
        basis = np.hstack([basis, np.eye(n)])
        cost = np.concatenate([cost, 2 * np.pi / (screening * area)])
    matrix = basis.T @ coulomb @ basis + np.diag(cost)
    solution = -np.linalg.solve(matrix, basis.T @ ion)
    charge = basis @ solution
    field = np.abs(solution[:n - 1]) / (edge * length)
    peak = int(np.argmax(field))
    return {"energy": ke * 0.5 * ion @ charge,
            "force": ke * np.sum(charge * h / (r**2 + h**2)**1.5),
            "centre": ke * (1 / h + np.sum(charge / r)),
            "field": ke * field[peak], "field_radius": edge[peak]}


# Closed form, force and error bound against the ring solution.
heights = [contact, 4.0, far, 400.0]
solved = {h: ring_solver(h) for h in heights}
for h in heights:
    result = solved[h]
    assert close(result["energy"], sheet_energy(h), 5e-3)
    dh = 1e-3 * h
    slope = (sheet_energy(h + dh) - sheet_energy(h - dh)) / (2 * dh)
    assert close(result["force"], -slope, 1e-2)
    ratio = result["energy"] / far_energy(h)
    assert 1 - r0 / h - 2e-3 < ratio < 1 + 2e-3
energy_200 = ring_solver(200.0)["energy"]
exponent = np.log(solved[400.0]["energy"] / energy_200) / np.log(2)
assert abs(exponent + 2) < 0.03

# Near limit is that of a metal.
near_h = 1e-3 * r0
assert close(ring_solver(near_h)["energy"], -ke / (4 * near_h), 0.02)

# Far coefficient from the bare in-plane field, integrated in real space.
bare = quad(lambda r: 2 * np.pi * r**3 / (r**2 + far**2)**3, 0, np.inf,
            epsabs=0, epsrel=1e-9)[0]
bare_energy = -0.5 * (2 * r0) * ke / (4 * np.pi) * bare
assert close(bare_energy, far_energy(far), 1e-6)

# Potential and greatest in-plane field in the sheet, ion at contact.
def sheet_potential(h):
    return ke / r0 * np.exp(h / r0) * exp1(h / r0)


assert close(solved[contact]["centre"], sheet_potential(contact), 0.01)
peak_radius = solved[contact]["field_radius"]
peak_field = ke * quad(lambda q: q * j1(q * peak_radius)
                       * np.exp(-q * contact) / (1 + r0 * q),
                       0, 60 / contact, limit=400)[0]
assert close(solved[contact]["field"], peak_field, 0.01)

# Finite thickness: anisotropic slab with the same in-plane polarisability.
eps_par = 1 + 2 * r0 / thickness
chi_perp = thickness * (1 - 1 / eps_perp)
geometric = np.sqrt(eps_par * eps_perp)
stretch = np.sqrt(eps_par / eps_perp)


def slab_reflection(q):
    beta = (geometric - 1) / (geometric + 1)
    loss = -np.expm1(-2 * stretch * q * thickness)
    return beta * loss / (1 - beta**2 * (1 - loss))


def matched_reflection(q):
    """Solve continuity of potential and normal displacement at both faces."""
    k = stretch * q
    down, up = np.exp(-k * thickness), np.exp(k * thickness)
    out = np.exp(-q * thickness)
    matrix = np.array([[1, 1, 1, 0],
                       [-q, eps_perp * k, -eps_perp * k, 0],
                       [0, down, up, -out],
                       [0, eps_perp * k * down, -eps_perp * k * up, -q * out]])
    return np.linalg.solve(matrix, np.array([1, q, 0, 0]))[0]


for q in (0.01, 0.3, 2.0):
    assert close(slab_reflection(q), matched_reflection(q), 1e-8)
assert close(matched_reflection(1e-5) / 1e-5, r0 + chi_perp / 2, 1e-3)
slab = {h: reflected_energy(slab_reflection, h - thickness / 2)
        for h in heights}
far_factor = 1 + chi_perp / (2 * r0)
assert close(slab[400.0] / sheet_energy(400.0), far_factor, 0.01)

# Spread of the ionic charge: flat uniform ring parallel to the sheet.
ring_energy = reflected_energy(
    lambda q: r0 * q / (1 + r0 * q) * j0(q * ring_radius)**2, contact)
ring_check = ring_solver(contact, ion_radius=ring_radius)["energy"]
assert close(ring_check, ring_energy, 5e-3)
image_field = abs(solved[contact]["force"])
induction = -polarisability_volume * image_field**2 / (2 * ke)

# Mobile carriers, nondegenerate linear mean-field screening; density in cm^-2.
# With thermal carriers W is a free energy.
def screening_wavenumber(density):
    return 2 * np.pi * ke * density * 1e-14 / kT


def carrier_energy(h, density):
    s = screening_wavenumber(density)
    return reflected_energy(
        lambda q: (r0 * q**2 + s) / (q + r0 * q**2 + s), h)


density = 1e10
screen = screening_wavenumber(density)
with_carriers = carrier_energy(far, density)
carrier_check = ring_solver(far, screening=screen)["energy"]
assert close(carrier_check, with_carriers, 0.01)
log_limit = brentq(lambda p: carrier_energy(far, 10**p)
                   / sheet_energy(far) - 1.1, 2, 12)
mass = mass_ratio * const.m_e
states = 2 * valleys * mass / (2 * np.pi * const.hbar**2)
thermal_density = states * const.k * temperature * 1e-4

# Finite flake: energy lost when the sheet ends at ten times the height.
flake_radius = 10 * far
large = ring_solver(far, step=0.01)["energy"]
small = ring_solver(far, outer=flake_radius, step=0.01)["energy"]
flake_loss = 1 - small / large
c = 1 / (1 + (flake_radius / far)**2)
assert close((small - large) / abs(far_energy(far)), 2 * c - c**2, 0.2)

thermal_height = brentq(lambda h: sheet_energy(h) + kT, 0.1, 100)

print(f"Keldysh length r0: {r0:.1f} nm")
print(f"e^2/(4 pi eps0): {ke * 1e3:.2f} meV nm")
print(f"Temperature: {temperature:.0f} K; kT: {kT * 1e3:.2f} meV")
for h in heights:
    dh = 1e-3 * h
    local = (np.log(sheet_energy(h + dh) / sheet_energy(h - dh))
             / np.log((h + dh) / (h - dh)))
    print(f"Height h: {h:.2f} nm; x = 2h/r0: {2 * h / r0:.3f}")
    print(f"  W closed form: {sheet_energy(h) * 1e3:.5g} meV")
    print(f"  W ring solution: {solved[h]['energy'] * 1e3:.5g} meV")
    print(f"  W inverse-square law: {far_energy(h) * 1e3:.5g} meV")
    print(f"  W metal: {-ke / (4 * h) * 1e3:.5g} meV")
    print(f"  W/inverse-square: {sheet_energy(h) / far_energy(h):.4f}")
    print(f"  local exponent d ln|W|/d ln h: {local:.3f}")
    print(f"  W finite-thickness slab: {slab[h] * 1e3:.5g} meV")
print(f"Ring-solution exponent, 200 to 400 nm: {exponent:.3f}")
print(f"Height where |W| = kT: {thermal_height:.2f} nm")
print(f"Slab thickness: {thickness:.2f} nm; eps_perp: {eps_perp:.1f}")
print(f"Slab in-plane permittivity: {eps_par:.2f}")
print(f"Out-of-plane susceptibility: {chi_perp:.3f} nm")
print(f"Far factor from out-of-plane response: {far_factor:.4f}")
print(f"Flat ring ion, radius {ring_radius:.2f} nm, at contact: "
      f"{ring_energy * 1e3:.1f} meV")
print(f"Molecular polarisability volume: {polarisability_volume:.3f} nm^3")
print(f"Molecular induction energy at contact: {induction * 1e3:.2f} meV")
print(f"Peak in-plane field at contact: {peak_field * 10:.2f} MV/cm "
      f"at radius {peak_radius:.2f} nm")
print(f"Sheet potential energy at contact: "
      f"{sheet_potential(contact) * 1e3:.0f} meV; gap: {gap * 1e3:.0f} meV")
print(f"Carrier density: {density:.1e} cm^-2; q_s: {screen:.4f} nm^-1")
print(f"W at {far:.0f} nm with carriers: {with_carriers * 1e3:.3f} meV")
print(f"Density raising |W| by 10% at {far:.0f} nm: "
      f"{10**log_limit:.2e} cm^-2")
print(f"Sheet potential energy/kT without carriers at {far:.0f} nm: "
      f"{sheet_potential(far) / kT:.2f}")
print(f"Mass: {mass_ratio:.1f} m_e; valleys: {valleys}; "
      f"density/thermal state density: {density / thermal_density:.2e}")
print(f"Flake radius: {flake_radius:.0f} nm; loss of |W| at "
      f"{far:.0f} nm: {flake_loss * 100:.2f} %")
print("all good")
```

Output:

```
Keldysh length r0: 4.0 nm
e^2/(4 pi eps0): 1439.96 meV nm
Temperature: 300 K; kT: 25.85 meV
Height h: 0.65 nm; x = 2h/r0: 0.325
  W closed form: -342.8 meV
  W ring solution: -342.76 meV
  W inverse-square law: -1704.1 meV
  W metal: -553.83 meV
  W/inverse-square: 0.2012
  local exponent d ln|W|/d ln h: -1.291
  W finite-thickness slab: -689.82 meV
Height h: 4.00 nm; x = 2h/r0: 2.000
  W closed form: -24.96 meV
  W ring solution: -24.959 meV
  W inverse-square law: -44.999 meV
  W metal: -89.998 meV
  W/inverse-square: 0.5547
  local exponent d ln|W|/d ln h: -1.606
  W finite-thickness slab: -28.794 meV
Height h: 40.00 nm; x = 2h/r0: 20.000
  W closed form: -0.41065 meV
  W ring solution: -0.41064 meV
  W inverse-square law: -0.44999 meV
  W metal: -8.9998 meV
  W/inverse-square: 0.9126
  local exponent d ln|W|/d ln h: -1.916
  W finite-thickness slab: -0.43932 meV
Height h: 400.00 nm; x = 2h/r0: 200.000
  W closed form: -0.0044556 meV
  W ring solution: -0.0044554 meV
  W inverse-square law: -0.0044999 meV
  W metal: -0.89998 meV
  W/inverse-square: 0.9901
  local exponent d ln|W|/d ln h: -1.990
  W finite-thickness slab: -0.004737 meV
Ring-solution exponent, 200 to 400 nm: -1.986
Height where |W| = kT: 3.91 nm
Slab thickness: 0.60 nm; eps_perp: 6.0
Slab in-plane permittivity: 14.33
Out-of-plane susceptibility: 0.500 nm
Far factor from out-of-plane response: 1.0625
Flat ring ion, radius 0.30 nm, at contact: -320.0 meV
Molecular polarisability volume: 0.010 nm^3
Molecular induction energy at contact: -1.61 meV
Peak in-plane field at contact: 1.37 MV/cm at radius 0.74 nm
Sheet potential energy at contact: 591 meV; gap: 2000 meV
Carrier density: 1.0e+10 cm^-2; q_s: 0.0350 nm^-1
W at 40 nm with carriers: -7.053 meV
Density raising |W| by 10% at 40 nm: 2.46e+06 cm^-2
Sheet potential energy/kT without carriers at 40 nm: 1.28
Mass: 0.5 m_e; valleys: 2; density/thermal state density: 9.26e-04
Flake radius: 400 nm; loss of |W| at 40 nm: 2.24 %
all good
```
